**Second-layer nucleation rate on a circular island: lattice test and example**

The program tests the law $\omega=\pi^2F^2R^5/(2k)$, where $F$ is the flux per site, $R$ the island radius and $k$ the edge coefficient (outward flux per edge length divided by the edge density), with the area per site set to 1. It solves two-walker equations on triangular-lattice disks and asserts that the order-$F^2$ rate approaches the law for strong barriers and falls well below it for a weak one. The computed ratio to the law rises from 0.436 at $kR/D=1.16$ to 0.997 at $kR/D=0.0012$, where $D$ is the diffusion coefficient. Further assertions cover the residence time, the edge-bond count, the power of $R$ (5.005 found), an uneven edge with the same mean $k$, and the logarithm in the meeting time. The logarithmic slope comes out as 1.127 instead of 1 on these small disks, within the allowed 0.25. At finite flux, a linear system for zero, one and two atoms gives a waiting time of 8.005 residence times, against 8 from the formula and 4 from the rare-event law. The example uses a rough Ru(0001) lattice spacing and assumed energies; it gives a rate of 0.036 per second at $R=5$ nm and a characteristic radius of 4.8 nm. The last lines size the effects that the simple law neglects.

## Check in Python

```python
# Second-layer nucleation on a circular island with a strong edge barrier.
# Result under test: rate = pi^2 F^2 R^5 / (2 k), valid when
#   k R/D (ln R + c) << 1  and  pi F R^3 / k << 1.
# Length unit: square root of the area per surface site (site area = 1).
# F: arrivals per site and time; R: island radius; D: adatom diffusion coefficient;
# k: edge coefficient, outward flux per edge length = k * density at the edge;
# tau: mean residence time of one adatom; lam = pi R^2 F: arrival rate on the island.
# Lattice model: triangular lattice, terrace hop rate 1 per bond, edge_hop per
# outward bond; two atoms on neighbouring (or equal) sites are a permanent nucleus.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import cg, spsolve
from scipy.integrate import quad
from scipy import constants as const

pi = np.pi
bond = np.sqrt(2 / np.sqrt(3))        # neighbour distance when site area = 1
D_lattice = 6 * bond**2 / 4           # for terrace hop rate 1 per bond
k_per_hop = 6 * bond / pi             # k / edge_hop, averaged over the edge


class Disk:
    """Triangular-lattice sites inside a circle, with their bonds."""

    def __init__(self, radius):
        m = int(2 * radius) + 2
        index, height = {}, []
        for i in range(-m, m + 1):
            for j in range(-m, m + 1):
                x, y = bond * (i + j / 2), bond * j * np.sqrt(3) / 2
                if x * x + y * y <= radius**2:
                    index[(i, j)] = len(index)
                    height.append(y)
        steps = [(1, 0), (0, 1), (-1, 1), (-1, 0), (0, -1), (1, -1)]
        rows, cols = [], []
        for (i, j), s in index.items():
            for di, dj in steps:
                t = index.get((i + di, j + dj))
                if t is not None:
                    rows.append(s)
                    cols.append(t)
        self.n = len(index)
        self.y = np.array(height)
        self.adj = sp.csr_matrix((np.ones(len(rows)), (rows, cols)),
                                 shape=(self.n, self.n))
        self.degree = np.asarray(self.adj.sum(axis=1)).ravel()
        self.outward = 6 - self.degree
        self.R = np.sqrt(self.n / pi)     # radius of the circle of equal area
        contact = (self.adj + sp.identity(self.n)).toarray() > 0
        self.free = np.flatnonzero(~contact.ravel())

    def loss_matrix(self, edge):
        return (sp.diags(self.degree + edge) - self.adj).tocsr()

    def pair_matrix(self, edge):
        one = sp.identity(self.n, format="csr")
        M = self.loss_matrix(edge)
        K = (sp.kron(M, one) + sp.kron(one, M)).tocsr()
        return K[self.free][:, self.free]

    def solve_pairs(self, edge, source):
        sol, info = cg(self.pair_matrix(edge), source.ravel()[self.free])
        assert info == 0
        full = np.zeros(self.n**2)
        full[self.free] = sol
        return full.reshape(self.n, self.n)

    def nucleation(self, edge):
        """Coefficient of F^2 in the rate, and the table of failed meetings."""
        occupation = spsolve(self.loss_matrix(edge).tocsc(), np.ones(self.n))
        fail = self.solve_pairs(edge, edge[:, None] + edge[None, :])
        return occupation @ (1 - fail).sum(axis=1), fail

    def meeting_time(self):
        return self.solve_pairs(np.zeros(self.n),
                                np.ones((self.n, self.n))).mean()


def simple_rate(F, R, k):
    return pi**2 * F**2 * R**5 / (2 * k)


print("TESTS (lattice units, terrace hop rate = 1)")

# Residence time: finite volumes on rings against the closed form.
R0, D0, k0, rings = 3.0, 1.0, 0.5, 400
dr = R0 / rings
faces = np.linspace(0, R0, rings + 1)
volume = pi * np.diff(faces**2)
link = 2 * pi * faces[1:-1] * D0 / dr
diag = np.zeros(rings)
diag[:-1] += link
diag[1:] += link
diag[-1] += 2 * pi * R0 / (1 / k0 + dr / (2 * D0))
stay = spsolve(sp.diags([diag, -link, -link], [0, 1, -1]).tocsc(), volume)
tau_num = (volume * stay).sum() / volume.sum()
tau_formula = R0 / (2 * k0) + R0**2 / (8 * D0)
assert abs(tau_num / tau_formula - 1) < 1e-3
print(f"residence time R=3 D=1 k=0.5: rings {tau_num:.4f}, formula {tau_formula:.4f}")

# Order-F^2 rate from the two-walker equations against the simple law.
disk = Disk(10.0)
bonds = disk.outward.sum()
bond_ratio = bonds / (2 * pi * disk.R * k_per_hop)
assert abs(bond_ratio - 1) < 0.05     # whole numbers of lattice rows
print(f"disk: {disk.n} sites, equal-area R = {disk.R:.3f}, outward bonds {bonds:.0f}")
print(f"outward bonds / continuum count 12 R b = {bond_ratio:.4f}")
t_meet = disk.meeting_time()
ratios = []
for edge_hop in (1e-1, 1e-2, 1e-3, 1e-4):
    rate, fail = disk.nucleation(edge_hop * disk.outward)
    k_edge = bonds * edge_hop / (2 * pi * disk.R)
    ratio = rate / simple_rate(1.0, disk.R, k_edge)
    tau = disk.R / (2 * k_edge)
    p_meet = 1 / (1 + 2 * t_meet / tau)
    ratios.append(ratio)
    print(f"edge/terrace hop {edge_hop:.0e}: kR/D = {k_edge*disk.R/D_lattice:.5f}, "
          f"rate/law = {ratio:.4f}, p = {p_meet:.4f}")
    if edge_hop <= 1e-2:
        assert abs(ratio - p_meet) < 0.05
    if edge_hop == 1e-2:
        # pairs just separated (two bonds apart) re-meet more often than random pairs
        two = (disk.adj @ disk.adj).toarray() > 0
        near = two & (disk.adj.toarray() == 0) & ~np.eye(disk.n, dtype=bool)
        fail_near, fail_all = fail[near].mean(), fail.mean()
        assert fail_near < fail_all
        print(f"failed meetings at 1e-02: just separated {fail_near:.4f}, "
              f"random {fail_all:.4f}")
assert ratios[0] < 0.7                # the law must fail for a weak barrier
assert np.all(np.diff(ratios) > 0) and abs(ratios[-1] - 1) < 0.01
with_mean_k = rate / simple_rate(1.0, disk.R, k_per_hop * 1e-4)
assert abs(with_mean_k - 1) < 0.06
print(f"rate/law at 1e-04 with k = 6 b edge_hop/pi: {with_mean_k:.4f}")

# Uneven edge with the same total escape rate.
weight = np.where(disk.y > 0, 1.9, 0.1) * disk.outward
uneven_rate, _ = disk.nucleation(1e-4 * weight * bonds / weight.sum())
assert abs(uneven_rate / rate - 1) < 0.02
print(f"uneven edge / even edge rate, same mean k: {uneven_rate/rate:.4f}")

# Power of R at fixed edge hop rate.
half = Disk(5.0)
half_rate, _ = half.nucleation(1e-4 * half.outward)
power = np.log(rate / half_rate) / np.log(disk.R / half.R)
assert abs(power - 5) < 0.15          # rounding of the edge on small disks
print(f"power of R between R = {half.R:.2f} and {disk.R:.2f}: {power:.3f}")

# Meeting time: 4 D t / R^2 = ln R + c.
small, large = Disk(7.0), Disk(14.0)
scaled = [4 * D_lattice * d.meeting_time() / d.R**2 for d in (small, large)]
slope = (scaled[1] - scaled[0]) / np.log(large.R / small.R)
assert abs(slope - 1) < 0.25          # corrections of order 1/R on small disks
c_meet = scaled[1] - np.log(large.R)
print(f"4Dt/R^2 = {scaled[0]:.3f} (R={small.R:.2f}), {scaled[1]:.3f} (R={large.R:.2f})")
print(f"slope in ln R = {slope:.3f}; constant c = {c_meet:.3f} (larger disk)")

# Finite flux: mean waiting time from linear equations for 0, 1 and 2 atoms;
# a third arrival is counted as nucleation.
tiny = Disk(4.0)
n = tiny.n
edge = 1e-4 * tiny.outward
tau_t = n / edge.sum()
lam_t = 0.5 / tau_t
F_t = lam_t / n
col = np.ones((n, 1))
first = sp.kron(sp.identity(n), col).toarray()[tiny.free]
second = sp.kron(col, sp.identity(n)).toarray()[tiny.free]
size = 1 + n + len(tiny.free)
system = np.zeros((size, size))
system[0, 0] = lam_t
system[0, 1:n + 1] = -F_t
system[1:n + 1, 0] = -edge
system[1:n + 1, 1:n + 1] = tiny.loss_matrix(edge).toarray() + lam_t * np.eye(n)
system[1:n + 1, n + 1:] = -F_t * first.T
system[n + 1:, 1:n + 1] = -((first @ edge)[:, None] * second
                            + (second @ edge)[:, None] * first)
system[n + 1:, n + 1:] = (tiny.pair_matrix(edge).toarray()
                          + lam_t * np.eye(len(tiny.free)))
wait = np.linalg.solve(system, np.ones(size))[0]
wait_formula = 2 / lam_t + 1 / (lam_t**2 * tau_t)
assert abs(wait / wait_formula - 1) < 0.01
print(f"waiting time / tau at lam*tau = 0.5: lattice {wait/tau_t:.4f}, "
      f"formula {wait_formula/tau_t:.4f}, rare-event law {1/(lam_t*tau_t)**2:.4f}")

# Worked example: Ru(0001)-like homoepitaxy, rough and round inputs.
print("EXAMPLE")
spacing_nm, T, attempt = 0.27, 450.0, 1e13
E_terrace, E_edge, E_dimer = 0.6, 0.3, 0.6
F, R_nm, L_nm = 0.002, 5.0, 10.0
kT = const.k * T / const.e
unit_nm = spacing_nm / bond
R, L = R_nm / unit_nm, L_nm / unit_nm
hop = attempt * np.exp(-E_terrace / kT)
edge_hop = hop * np.exp(-E_edge / kT)
D, k = D_lattice * hop, k_per_hop * edge_hop
lam, tau = pi * R**2 * F, R / (2 * k)
omega = simple_rate(F, R, k)
R_c = (7 * k * L**2 / (pi**2 * F)) ** (1 / 7)
t_c = R_c**2 / (F * L**2)
count = quad(lambda t: simple_rate(F, np.sqrt(F * L**2 * t), k), 0, t_c)[0]
assert abs(count - 1) < 1e-6
print(f"neighbour distance {spacing_nm} nm, length unit {unit_nm:.4f} nm")
print(f"T = {T:.0f} K, kT = {kT:.5f} eV, attempt rate {attempt:.0e} /s")
print(f"barriers: terrace {E_terrace} eV, extra edge {E_edge} eV; dimer bond {E_dimer} eV")
print(f"F = {F} monolayers/s, R = {R_nm} nm = {R:.2f} units, L = {L_nm} nm = {L:.2f} units")
print(f"hop rates per bond: terrace {hop:.3e} /s, edge {edge_hop:.1f} /s")
print(f"D = {D:.3e} units^2/s, k = {k:.1f} units/s = {k*unit_nm:.1f} nm/s")
print(f"arrival rate lam = {lam:.3f} /s, residence time tau = {tau*1e3:.3f} ms")
print(f"nucleation rate = {omega:.5f} /s, mean waiting time {1/omega:.2f} s")
print(f"R_c = {R_c:.2f} units = {R_c*unit_nm:.2f} nm, reached after {t_c:.1f} s")

print("NEGLECTED EFFECTS IN THE EXAMPLE")
x = k * R / D
p = 1 / (1 + x * (np.log(R) + c_meet))
rim = 0.5
break_up = 6 * hop * np.exp(-E_dimer / kT)
two_steps = (1 + np.exp(0.1 / kT)) / 2
print(f"kR/D = {x:.5f}; failed meetings 1-p = {100*(1-p):.2f} %")
print(f"several atoms at once, 2*lam*tau = {100*2*lam*tau:.2f} %")
print(f"diffusive part of tau, kR/(4D) = {100*x/4:.3f} %")
print(f"rim of {rim} units sliding down: rate lower by {100*(1-(1-rim/R)**4):.1f} %")
print(f"dimer break-up {break_up:.2f} /s; lost before third atom < about "
      f"{100*break_up*(1-p)/lam:.1f} %")
print(f"half the edge 0.1 eV lower: k times {two_steps:.2f}, "
      f"R_c times {two_steps**(1/7):.3f}")
print(f"edge barrier error 0.05 eV: k times {np.exp(0.05/kT):.2f}, "
      f"R_c times {np.exp(0.05/kT/7):.3f}")
print(f"relative growth of R during tau = {tau*F*L**2/(2*R**2):.1e}")
print("verified")
```

Running it gives:

```
TESTS (lattice units, terrace hop rate = 1)
residence time R=3 D=1 k=0.5: rings 4.1250, formula 4.1250
disk: 313 sites, equal-area R = 9.982, outward bonds 126
outward bonds / continuum count 12 R b = 0.9789
edge/terrace hop 1e-01: kR/D = 1.15779, rate/law = 0.4362, p = 0.2562
edge/terrace hop 1e-02: kR/D = 0.11578, rate/law = 0.7981, p = 0.7750
failed meetings at 1e-02: just separated 0.0617, random 0.2213
edge/terrace hop 1e-03: kR/D = 0.01158, rate/law = 0.9732, p = 0.9718
edge/terrace hop 1e-04: kR/D = 0.00116, rate/law = 0.9972, p = 0.9971
rate/law at 1e-04 with k = 6 b edge_hop/pi: 1.0187
uneven edge / even edge rate, same mean k: 1.0009
power of R between R = 5.20 and 9.98: 5.005
4Dt/R^2 = 2.103 (R=6.93), 2.892 (R=13.97)
slope in ln R = 1.127; constant c = 0.255 (larger disk)
waiting time / tau at lam*tau = 0.5: lattice 8.0050, formula 8.0000, rare-event law 4.0000
EXAMPLE
neighbour distance 0.27 nm, length unit 0.2513 nm
T = 450 K, kT = 0.03878 eV, attempt rate 1e+13 /s
barriers: terrace 0.6 eV, extra edge 0.3 eV; dimer bond 0.6 eV
F = 0.002 monolayers/s, R = 5.0 nm = 19.90 units, L = 10.0 nm = 39.80 units
hop rates per bond: terrace 1.907e+06 /s, edge 832.6 /s
D = 3.303e+06 units^2/s, k = 1708.8 units/s = 429.3 nm/s
arrival rate lam = 2.488 /s, residence time tau = 5.823 ms
nucleation rate = 0.03605 /s, mean waiting time 27.74 s
R_c = 19.19 units = 4.82 nm, reached after 116.3 s
NEGLECTED EFFECTS IN THE EXAMPLE
kR/D = 0.01030; failed meetings 1-p = 3.23 %
several atoms at once, 2*lam*tau = 2.90 %
diffusive part of tau, kR/(4D) = 0.257 %
rim of 0.5 units sliding down: rate lower by 9.7 %
dimer break-up 2.18 /s; lost before third atom < about 2.8 %
half the edge 0.1 eV lower: k times 7.09, R_c times 1.323
edge barrier error 0.05 eV: k times 3.63, R_c times 1.202
relative growth of R during tau = 2.3e-05
verified
```
